# Most probable detachment force of a single bond under steady loading: a program that tests the result

```python
"""Most probable detachment force of one bond under a constant loading rate.

Result under test: F* = f ln(r/r0) for r > r0, and F* = 0 otherwise, where
  f  = kT/x   force scale (pN),   x  = distance to the barrier (nm),
  r0 = k0 f   threshold rate (pN/s), k0 = zero-force detachment rate (1/s),
  r  = loading rate (pN/s), force F = r t, rate k(F) = k0 exp(F/f).
Units: pN, nm, s; energies in pN nm (1 pN nm = 1e-21 J).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import exp1

# Round model parameters
T = 298.15
T_warm = 333.15
x = 0.3
k0 = 0.1
attempt = 1e8
stiffness = 10.0
hamaker = 5.0
radius = 25.0
gap = 3.0
contact_gap = 0.4
rates = [1e2, 1e3, 1e4, 1e5]
r_main = 1e4

kT = const.k * T * 1e21
f = kT / x
r0 = k0 * f
barrier = kT * np.log(attempt / k0)


def formula_mode(rate, scale=f, zero_rate=k0):
    return scale * max(0.0, np.log(rate / (scale * zero_rate)))


def log_density(force, rate, scale=f, zero_rate=k0):
    """Log of hazard times survival, with the hazard integrated numerically."""
    hazard = quad(lambda q: zero_rate * np.exp(q / scale) / rate,
                  0, force, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return np.log(zero_rate / rate) + force / scale - hazard


def numeric_mode(rate, scale=f, zero_rate=k0):
    found = minimize_scalar(
        lambda q: -log_density(q, rate, scale, zero_rate),
        bounds=(0, 400), method="bounded", options={"xatol": 1e-7})
    return found.x


def survival(force, rate):
    return np.exp(-(r0 / rate) * np.expm1(force / f))


# Most probable force: direct maximisation against the formula
modes = np.array([numeric_mode(r) for r in rates])
for r, mode in zip(rates, modes):
    assert abs(mode - formula_mode(r)) < 1e-3
assert np.allclose(np.diff(modes), f * np.log(10), atol=2e-3)
F_star = formula_mode(r_main)

# Below the threshold rate the density falls from zero force onward
slow = [log_density(q, 0.5 * r0) for q in np.linspace(0, 5 * f, 60)]
assert np.all(np.diff(slow) < 0)

# Survival: integrate the rate equation in time
ode = solve_ivp(lambda t, s: -k0 * np.exp(r_main * t / f) * s,
                (0, F_star / r_main), [1.0], rtol=1e-10, atol=1e-12)
S_star = ode.y[0, -1]
assert abs(S_star - survival(F_star, r_main)) < 1e-7
assert abs(S_star - np.exp(-1 + r0 / r_main)) < 1e-7
peak = np.exp(log_density(F_star, r_main))
assert abs(peak * f - np.exp(-1 + r0 / r_main)) < 1e-7


def moments(rate):
    top = formula_mode(rate) + 8 * f
    first = quad(lambda q: survival(q, rate), 0, top, limit=200)[0]
    second = quad(lambda q: 2 * q * survival(q, rate), 0, top, limit=200)[0]
    return first, np.sqrt(second - first**2)


stats = [moments(r) for r in rates]
mean, spread = moments(r_main)
assert abs(mean - f * np.exp(r0 / r_main) * exp1(r0 / r_main)) < 1e-5
assert abs(mean - (F_star - np.euler_gamma * f)) < 0.03
for r, (_, width) in zip(rates, stats):
    if r >= 1e4:
        assert abs(width / (np.pi * f / np.sqrt(6)) - 1) < 0.005
median = f * np.log1p(r_main / r0 * np.log(2))
below = quad(lambda q: np.exp(log_density(q, r_main)), 0, median)[0]
assert abs(below - 0.5) < 1e-6


# Barrier that narrows under load: linear-cubic energy, u = position / x
def energy(u, force, spring, height):
    """Energy in kT; the spring is relaxed at the unloaded minimum u = -1/2."""
    s = x * (u + 0.5)
    return (height * (1.5 * u - 2 * u**3)
            + (0.5 * spring * s**2 - force * s)) / kT


u_grid = np.linspace(-1.5, 1.5, 3001)
middle = len(u_grid) // 2


def flux_rate(force, spring=0.0, height=barrier):
    """Steady-flux escape rate in units of diffusion constant / x^2."""
    e = energy(u_grid, force, spring, height)
    well = np.argmin(e[:middle + 1])
    top = middle + np.argmax(e[middle:])
    inside = trapezoid(np.exp(-e[:top + 1]), u_grid[:top + 1])
    over = trapezoid(np.exp(e[well:]), u_grid[well:])
    return 1 / (inside * over)


def lattice_rate(force, height):
    """Inverse mean first-passage time of a random walk on a fine lattice."""
    u = np.linspace(-1.5, 1.0, 1501)
    h = u[1] - u[0]
    step = np.diff(energy(u, force, 0.0, height))
    right = np.exp(-step / 2) / h**2
    left = np.concatenate(([0.0], np.exp(step[:-1] / 2) / h**2))
    bands = np.zeros((3, len(right)))
    bands[0, 1:] = right[:-1]
    bands[1] = -(right + left)
    bands[2, :-1] = left[1:]
    times = solve_banded((1, 1), bands, -np.ones(len(right)))
    return 1 / times[np.argmin(abs(u[:-1] + 0.5))]


# A lower barrier keeps the linear system well conditioned
for force in (0.0, 40.0):
    ratio = lattice_rate(force, 10 * kT) / flux_rate(force, 0, 10 * kT)
    assert abs(ratio - 1) < 0.02

# The barrier height falls with force at the slope -x at zero force
def barrier_height(force):
    def level(u):
        return energy(u, force, 0.0, barrier) * kT
    low = minimize_scalar(level, bounds=(-1, 0), method="bounded",
                          options={"xatol": 1e-9}).fun
    high = -minimize_scalar(lambda u: -level(u), bounds=(0, 1),
                            method="bounded", options={"xatol": 1e-9}).fun
    return high - low


slope = (barrier_height(1.0) - barrier_height(-1.0)) / 2
assert abs(slope + x) < 1e-4

force_grid = np.linspace(0, 250, 501)
unloaded = flux_rate(0.0)


def narrowing_modes(spring):
    k = k0 * np.array([flux_rate(q, spring) for q in force_grid]) / unloaded
    log_k = CubicSpline(force_grid, np.log(k))
    total = CubicSpline(force_grid, k).antiderivative()
    result = []
    for r in rates:
        found = minimize_scalar(lambda q: total(q) / r - log_k(q),
                                bounds=(0, 250), method="bounded",
                                options={"xatol": 1e-6})
        result.append(found.x)
    return np.array(result)


soft = narrowing_modes(0.0)
soft_spring = narrowing_modes(stiffness)
main = rates.index(r_main)
spring_shift = soft_spring[main] - soft[main]
assert abs(spring_shift - stiffness * x / 2) < 0.2
assert np.all(soft > modes)
fit_slope, fit_offset = np.polyfit(np.log(rates), soft, 1)
x_fit = kT / fit_slope
k0_fit = np.exp(-fit_offset / fit_slope) / fit_slope
assert x_fit < x and k0_fit > k0


# Rebinding: two states, reverse rate from detailed balance with the spring
def rebinding_mode(rate):
    d = 0.02
    centre = np.arange(0, 250, d) + d / 2
    off = k0 * np.exp(centre / f)
    on = off * np.exp((barrier - centre**2 / (2 * stiffness)) / kT)
    bound = 1.0
    loss = np.empty(len(centre))
    for i in range(len(centre)):
        settled = on[i] / (on[i] + off[i])
        new = settled + (bound - settled) * np.exp(
            -(on[i] + off[i]) * d / rate)
        loss[i] = (bound - new) / d
        bound = new
    return centre[np.argmax(loss)]


F_balance = np.sqrt(2 * stiffness * barrier)
rebind_main = rebinding_mode(r_main)
rebind_slow = rebinding_mode(10.0)
assert abs(rebind_main - F_star) < 0.05
assert F_balance < rebind_slow < F_balance + 6
assert rebind_slow > formula_mode(10.0) + 5


# Van der Waals pull of a flat wall on a sphere
def sphere_wall(z):
    return 2 * hamaker * radius**3 / (3 * z**2 * (z + 2 * radius)**2)


for z in (gap, contact_gap):
    slices = quad(lambda h: hamaker / 2
                  * (radius**2 - (h - z - radius)**2) / h**4,
                  z, z + 2 * radius, limit=200)[0]
    assert abs(slices / sphere_wall(z) - 1) < 1e-6

# Warm bath and halved local loading rate
kT_warm = const.k * T_warm * 1e21
k0_warm = attempt * np.exp(-barrier / kT_warm)
F_warm = numeric_mode(r_main, kT_warm / x, k0_warm)
assert abs(F_warm - formula_mode(r_main, kT_warm / x, k0_warm)) < 1e-3
assert F_warm < F_star
half_shift = numeric_mode(r_main / 2) - numeric_mode(r_main)
assert abs(half_shift + f * np.log(2)) < 2e-3

eV = const.e * 1e21
print(f"Temperature: {T:.2f} K")
print(f"Barrier distance x: {x:.2f} nm")
print(f"Zero-force rate k0: {k0:.2f} 1/s")
print(f"Zero-force mean lifetime: {1 / k0:.1f} s")
print(f"Attempt rate: {attempt:.1e} 1/s")
print(f"Total stiffness: {stiffness:.1f} pN/nm")
print(f"Thermal energy kT: {kT:.4f} pN nm")
print(f"Force scale f: {f:.3f} pN")
print(f"Threshold loading rate r0: {r0:.4f} pN/s")
print(f"Barrier height: {barrier / kT:.2f} kT = {barrier / eV:.3f} eV")
print(f"Force gain per decade of rate: {f * np.log(10):.2f} pN")
for r, mode, (m, width) in zip(rates, modes, stats):
    print(f"Rate {r:.0e} pN/s: mode {mode:.2f}, mean {m:.2f}, "
          f"std {width:.2f} pN")
print(f"High-rate limit of std: {np.pi * f / np.sqrt(6):.2f} pN")
print(f"Main loading rate: {r_main:.0e} pN/s")
print(f"Main case, r/r0: {r_main / r0:.1f}")
print(f"Main case, ln(r/r0): {np.log(r_main / r0):.4f}")
print(f"Main case, most probable force: {F_star:.2f} pN")
print(f"Main case, median force: {median:.2f} pN")
print(f"Main case, time to reach F*: {1e3 * F_star / r_main:.2f} ms")
print(f"Main case, detachment rate at F*: {r_main / f:.1f} 1/s")
print(f"Main case, survival at F*: {S_star:.4f}")
print(f"Main case, peak density: {peak:.5f} 1/pN")
print(f"Main case, probe speed: {r_main / stiffness:.0f} nm/s")
for r, mode, bell in zip(rates, soft, modes):
    print(f"Narrowing barrier, rate {r:.0e} pN/s: mode {mode:.2f} pN, "
          f"excess {mode - bell:.2f} pN")
print(f"Fit to narrowing barrier, apparent x: {x_fit:.3f} nm")
print(f"Fit to narrowing barrier, apparent k0: {k0_fit:.3f} 1/s")
print(f"Shift by probe stiffness: {spring_shift:.2f} pN")
print(f"Rebinding balance force: {F_balance:.2f} pN")
print(f"Mode with rebinding, main rate: {rebind_main:.2f} pN")
print(f"Mode with rebinding, 10 pN/s: {rebind_slow:.2f} pN")
print(f"Mode without rebinding, 10 pN/s: {formula_mode(10.0):.2f} pN")
print(f"Particle radius: {radius:.0f} nm")
print(f"Hamaker constant: {hamaker * 1e-21:.1e} J")
print(f"Van der Waals pull at {gap:.1f} nm: {sphere_wall(gap):.2f} pN")
print(f"Van der Waals pull at {contact_gap:.1f} nm: "
      f"{sphere_wall(contact_gap):.1f} pN")
print(f"Warm bath temperature: {T_warm:.2f} K")
print(f"Warm bath, zero-force rate: {k0_warm:.3f} 1/s")
print(f"Warm bath, most probable force: {F_warm:.2f} pN")
print(f"Shift if local loading rate is halved: {half_shift:.2f} pN")
print("PASS")
```

Output:

```
Temperature: 298.15 K
Barrier distance x: 0.30 nm
Zero-force rate k0: 0.10 1/s
Zero-force mean lifetime: 10.0 s
Attempt rate: 1.0e+08 1/s
Total stiffness: 10.0 pN/nm
Thermal energy kT: 4.1164 pN nm
Force scale f: 13.721 pN
Threshold loading rate r0: 1.3721 pN/s
Barrier height: 20.72 kT = 0.532 eV
Force gain per decade of rate: 31.59 pN
Rate 1e+02 pN/s: mode 58.85, mean 51.82, std 15.90 pN
Rate 1e+03 pN/s: mode 90.44, mean 82.65, std 17.24 pN
Rate 1e+04 pN/s: mode 122.04, mean 114.13, std 17.53 pN
Rate 1e+05 pN/s: mode 153.63, mean 145.71, std 17.59 pN
High-rate limit of std: 17.60 pN
Main loading rate: 1e+04 pN/s
Main case, r/r0: 7287.9
Main case, ln(r/r0): 8.8940
Main case, most probable force: 122.04 pN
Main case, median force: 117.01 pN
Main case, time to reach F*: 12.20 ms
Main case, detachment rate at F*: 728.8 1/s
Main case, survival at F*: 0.3679
Main case, peak density: 0.02681 1/pN
Main case, probe speed: 1000 nm/s
Narrowing barrier, rate 1e+02 pN/s: mode 60.83 pN, excess 1.98 pN
Narrowing barrier, rate 1e+03 pN/s: mode 95.79 pN, excess 5.35 pN
Narrowing barrier, rate 1e+04 pN/s: mode 132.70 pN, excess 10.67 pN
Narrowing barrier, rate 1e+05 pN/s: mode 172.10 pN, excess 18.47 pN
Fit to narrowing barrier, apparent x: 0.256 nm
Fit to narrowing barrier, apparent k0: 0.152 1/s
Shift by probe stiffness: 1.50 pN
Rebinding balance force: 41.31 pN
Mode with rebinding, main rate: 122.03 pN
Mode with rebinding, 10 pN/s: 42.63 pN
Mode without rebinding, 10 pN/s: 27.25 pN
Particle radius: 25 nm
Hamaker constant: 5.0e-21 J
Van der Waals pull at 3.0 nm: 2.06 pN
Van der Waals pull at 0.4 nm: 128.1 pN
Warm bath temperature: 333.15 K
Warm bath, zero-force rate: 0.882 1/s
Warm bath, most probable force: 101.28 pN
Shift if local loading rate is halved: -9.51 pN
PASS
```
